# Biaxial strain at the zone centre: gap shift and hole splitting

A thin semiconductor layer grown on a thick crystalline substrate can take over the substrate's in-plane lattice constant. If its own lattice constant is different, the layer is stretched or compressed in two directions and responds freely in the third. Its band gap then differs from that of the unstrained material, and the valence band maximum, fourfold degenerate in the free crystal, becomes two separate levels. One number, the misfit, causes both effects. The question is which part of the strain moves the gap, which part splits the holes, and how far the two can be treated separately.

Let the layer be cubic, of diamond or zinc-blende type, and let the growth direction \(z\) be [001]. The axes \(x,y,z\) are the cubic axes, and tensile strain is positive. Coherent growth fixes

\[
e_{xx}=e_{yy}=e_\parallel=\frac{a_{\rm sub}-a_{\rm layer}}{a_{\rm layer}},\qquad e_{xy}=0 .
\]

The remaining components adjust so as to minimise the elastic energy density, which for a cubic crystal is

\[
u=\tfrac12C_{11}(2e_\parallel^2+e_{zz}^2)+C_{12}(e_\parallel^2+2e_\parallel e_{zz})+2C_{44}(e_{xz}^2+e_{yz}^2).
\]

Since \(C_{44}>0\), the shears \(e_{xz}\) and \(e_{yz}\) vanish. Setting \(\partial u/\partial e_{zz}=C_{11}e_{zz}+2C_{12}e_\parallel\) to zero, which says that no stress acts on the free surface, gives

\[
e_{zz}=-\frac{2C_{12}}{C_{11}}\,e_\parallel .
\]

Two combinations of these strains will matter. The trace \(T\) is the relative change of volume to first order, and the difference \(e_{zz}-e_\parallel\) measures the tetragonal distortion:

\[
T=2e_\parallel+e_{zz}=2e_\parallel\Big(1-\frac{C_{12}}{C_{11}}\Big),\qquad
e_{zz}-e_\parallel=-e_\parallel\Big(1+\frac{2C_{12}}{C_{11}}\Big).
\]

To find how the electrons respond, begin with the orbital Hamiltonian \(p^2/2+V\) in atomic units and leave spin aside for the moment. The strained and unstrained potentials have different periods, so their difference is not small far from the origin and cannot be used directly as a perturbation. The cure is to use coordinates \(\mathbf r'\) that move with the lattice, \(\mathbf r=(1+e)\mathbf r'\). In them the strained crystal has its old period. A wavefunction at \(\mathbf k=0\), which has the period of the lattice, stays at \(\mathbf k=0\). The momentum becomes \(\mathbf p=(1+e)^{-1}\mathbf p'\approx(1-e)\mathbf p'\), so that to first order

\[
\frac{p^2}{2}\approx\frac{p'^2}{2}-\sum_{kl}p'_k\,e_{kl}\,p'_l,\qquad
V_{\rm strained}\big((1+e)\mathbf r'\big)\approx V(\mathbf r')+\sum_{kl}V_{kl}(\mathbf r')\,e_{kl}.
\]

The functions \(V_{kl}=V_{lk}\) have the period of the unstrained lattice. They include the linear effect of any displacement of the atoms within the cell. The strain therefore adds to the unstrained Hamiltonian the operator

\[
H_e=\sum_{kl}D^{kl}e_{kl},\qquad D^{kl}=-p_kp_l+V_{kl}.
\]

This is a proper small perturbation. Its first-order effect on a degenerate level is found by diagonalising its matrix within that level.

Symmetry fixes most of that matrix. A symmetry operation applied to both the crystal and the strain changes no energy, so \(D^{kl}\) transforms like the product of coordinates \(x_kx_l\). The tetrahedral group contains twofold rotations about the cubic axes, each of which reverses two coordinates. It also contains threefold rotations that permute \(x,y,z\) cyclically, and mirrors such as \(x\leftrightarrow y\).

The conduction band edge is taken to be an s-like, nondegenerate level at \(\mathbf k=0\), as in direct-gap semiconductors such as GaAs. In silicon and germanium the lowest conduction states lie elsewhere in the Brillouin zone, so the gap formula derived below does not give their fundamental gap, although the valence band results still apply. In \(\langle s|D^{kl}|s\rangle\) the twofold rotations remove every element with \(k\neq l\), because some rotation reverses one of the two labels and not the other. The threefold rotations make the three diagonal elements equal. Calling their common value \(a_c\), we have

\[
\delta E_c=a_c\,(e_{xx}+e_{yy}+e_{zz})=a_cT .
\]

The valence edge is a triplet \(|X\rangle,|Y\rangle,|Z\rangle\) that transforms like the coordinates. The element \(\langle i|D^{kl}|j\rangle\) carries four labels. Invariance under the twofold rotations requires \(n_x+n_y\), \(n_y+n_z\) and \(n_z+n_x\) to be even, where \(n_x\) counts the labels \(x\), and so on. The three counts are then all even or all odd. Three odd numbers cannot add up to four, so all are even and the labels occur in pairs. With the permutations, three constants are left:

\[
\langle X|H_e|X\rangle=l\,e_{xx}+m\,(e_{yy}+e_{zz}),\qquad \langle X|H_e|Y\rangle=n\,e_{xy},
\]

together with the cyclic counterparts. Here \(n=2\langle X|D^{xy}|Y\rangle\), because \(D^{xy}e_{xy}\) and \(D^{yx}e_{yx}\) both contribute.

The same counting applies to \(\langle s|D^{kl}|j\rangle\), which has three labels. All counts must now be odd, so each axis occurs once. Shear strain may thus couple the s-like level to the triplet, but the diagonal strain of a (001) layer does not.

It is useful to replace \(l,m,n\) by the deformation potentials

\[
a_v=\frac{l+2m}{3},\qquad b=\frac{l-m}{3},\qquad d=\frac{n}{\sqrt3}.
\]

Then \(l=a_v+2b\) and \(m=a_v-b\), and the diagonal element becomes

\[
\langle X|H_e|X\rangle=a_vT+2b\,e_{xx}-b(e_{yy}+e_{zz})=a_vT+3b\Big(e_{xx}-\frac T3\Big).
\]

The first term is common to all three orbitals. The second adds up to zero over the triplet. This is the origin of the separation: a change of volume moves the triplet as a whole, and a change of shape splits it about its mean.

This structure can be examined on a crystal whose Schrödinger equation is solved directly. Take a simple cubic lattice of Gaussian wells with lattice constant 6 bohr, without spin. It serves to test the strain theory and is not a model of a semiconductor. The matrix elements of \(D^{kl}\) in its lowest p-like triplet give \(l=-0.5429\), \(m=0.0737\) and \(n=0.1328\) hartree, hence \(a_v=-0.1318\) and \(b=-0.2055\) hartree. These values belong to a basis of 343 plane waves. A larger basis changes \(a_v\) and \(b\) by less than 1%, which does not matter here because the strained levels are computed in the same basis. For three randomly chosen strains, the slopes of the directly computed levels agreed with the eigenvalues of the three-constant matrix, and the lowest s-like level responded to the trace alone.

For \(e_\parallel=-0.01\) and \(e_{zz}=0.01\) the linear theory shifts the \(X,Y\) pair by

\[
a_vT-b(e_{zz}-e_\parallel)=0.00132+0.00411=0.00543\ \text{hartree},
\]

whereas direct solution gives 0.00550 hartree. The linear value is low by about 1.3% of the direct one. Halving the strain reduces the difference by a factor of 4.05, as expected of an error quadratic in strain.

Spin must now be restored, since spin-orbit coupling decides which valence states are degenerate before strain is applied. Let \(\mathbf L\) be the angular momentum with \(L=1\) that acts on the triplet, with \((L_k)_{ij}=-i\varepsilon_{kij}\). From this definition \(L_x^2\) gives zero on \(|X\rangle\) and one on \(|Y\rangle\) and \(|Z\rangle\), so

\[
L_i^2=1-|i\rangle\langle i|,\qquad L^2=2,\qquad |i\rangle\langle i|-\tfrac13=-\big(L_i^2-\tfrac13L^2\big).
\]

Similarly \(\{L_x,L_y\}=L_xL_y+L_yL_x=-\big(|X\rangle\langle Y|+|Y\rangle\langle X|\big)\). The strain matrix is therefore

\[
H_e=a_vT-3b\sum_i\big(L_i^2-\tfrac13L^2\big)e_{ii}-\sqrt3\,d\sum_{i<j}\{L_i,L_j\}e_{ij}.
\]

Spin-orbit coupling \(\lambda\,\mathbf L\cdot\mathbf S\) combines the six states into a quartet with \(J=3/2\) and a doublet with \(J=1/2\). The values of \(\mathbf L\cdot\mathbf S=\tfrac12[J(J+1)-2-\tfrac34]\) are \(\tfrac12\) and \(-1\). The quartet thus lies above the doublet by \(\Delta=\tfrac32\lambda\). We take \(\Delta\) to be independent of strain and put the zero of energy at the unstrained quartet.

If the strain energies are small compared with \(\Delta\), the matrix of \(H_e\) within the quartet is sufficient. Each bracket in \(H_e\) is a component of a symmetric traceless tensor built from \(\mathbf L\). By the Wigner-Eckart theorem its matrix within \(J=3/2\) is proportional to that of the same tensor built from \(\mathbf J\), with one factor for all components. The state with \(m_J=3/2\) has \(m_L=1\) and spin up, and it supplies the factor: there \(L_z^2-\tfrac13L^2=1-\tfrac23=\tfrac13\), while \(J_z^2-\tfrac13J^2=\tfrac94-\tfrac54=1\). The factor is \(1/3\), and the result is the Bir-Pikus Hamiltonian at the zone centre,

\[
H_{\rm BP}=a_vT-b\sum_i\big(J_i^2-\tfrac13J^2\big)e_{ii}-\frac{d}{\sqrt3}\sum_{i<j}\{J_i,J_j\}e_{ij}.
\]

For the (001) layer the shear terms vanish. With \(J_x^2+J_y^2=J^2-J_z^2\) the remaining sum is

\[
e_\parallel(J^2-J_z^2)+e_{zz}J_z^2-\tfrac13J^2(2e_\parallel+e_{zz})=(e_{zz}-e_\parallel)\big(J_z^2-\tfrac13J^2\big).
\]

Since \(J^2=15/4\), this gives

\[
H_{\rm BP}=a_vT+Q\,\big(J_z^2-\tfrac54\big),\qquad
Q=-b(e_{zz}-e_\parallel)=b\,e_\parallel\Big(1+\frac{2C_{12}}{C_{11}}\Big).
\]

The bracket equals \(+1\) for \(m_J=\pm3/2\), the heavy holes, and \(-1\) for \(m_J=\pm1/2\), the light holes. With the unstrained gap \(E_g\), the three band edges are

\[
E_c=E_g+a_cT,\qquad E_{hh}=a_vT+Q,\qquad E_{lh}=a_vT-Q .
\]

These are electron energies, so the higher valence level is the one that holes occupy first. The distance from the conduction edge to the mean of the two hole levels changes by \((a_c-a_v)T\), and the holes are split by \(E_{hh}-E_{lh}=2Q\). The gap itself ends at the upper hole level and is

\[
E_{\rm gap}=E_g+(a_c-a_v)T-|Q| .
\]

The distortion therefore lowers the gap for either sign of strain, and the hydrostatic term alone does not give the observed edge. If \(b<0\), compression (\(e_\parallel<0\)) makes \(Q\) positive and puts the heavy hole on top, while tension puts the light hole there. A change of the energy reference proportional to \(T\) alters \(a_c\) and \(a_v\) by the same amount, so the gap depends on their difference alone.

The orientation of the substrate enters through the tensor. For a layer grown along the unit vector \(\mathbf n=(1,1,1)/\sqrt3\), with strain \(e_\parallel\) in the plane and \(e_{nn}\) along \(\mathbf n\), the components in cubic axes are \(e_{ij}=e_\parallel\delta_{ij}+(e_{nn}-e_\parallel)/3\). The three diagonal components are equal, so the term with \(b\) vanishes because \(\sum_i(J_i^2-\tfrac13J^2)=0\). In the term with \(d\) we use

\[
\sum_{i<j}\{J_i,J_j\}=(J_x+J_y+J_z)^2-J^2=3J_n^2-J^2,
\]

and obtain

\[
H_{\rm BP}=a_vT-\frac{d}{\sqrt3}\,(e_{nn}-e_\parallel)\big(J_n^2-\tfrac54\big).
\]

The separation into shift and splitting survives, but \(d/\sqrt3\) takes the place of \(b\), and \(e_{nn}\) must be found from a new elastic minimisation. This result gives the local band edges. In a zinc-blende layer, though not in a diamond one, the shear components \(e_{ij}\) also produce a piezoelectric polarisation along \(\mathbf n\). With constants like those of GaAs and a misfit of 1%, the unscreened field is about \(2\times10^5\) V/cm, and the potential drop across 10 nm then exceeds the strain splitting. A (001) layer has no shear and no such field. The rest of the discussion returns to (001).

The condition \(|Q|\ll\Delta\) can be removed by keeping the split-off doublet. Measured from \(a_vT\), the orbital strain energies are \(Q\) for \(|X\rangle\) and \(|Y\rangle\), and \(-2Q\) for \(|Z\rangle\). In terms of \(m_L\) they are \(Q\) for \(m_L=\pm1\) and \(-2Q\) for \(m_L=0\). The heavy hole \(|m_L=1,\uparrow\rangle\) is the one state with \(m_J=3/2\). Strain along \(z\) conserves \(J_z\), so this state has nothing to mix with and keeps the energy \(Q\). For \(m_J=1/2\) there are two states,

\[
|lh\rangle=\sqrt{\tfrac23}\,|0,\uparrow\rangle+\sqrt{\tfrac13}\,|1,\downarrow\rangle,\qquad
|so\rangle=\sqrt{\tfrac13}\,|0,\uparrow\rangle-\sqrt{\tfrac23}\,|1,\downarrow\rangle .
\]

Their strain matrix elements are

\[
\begin{aligned}
\langle lh|H_e|lh\rangle-a_vT&=\tfrac23(-2Q)+\tfrac13Q=-Q,\\
\langle so|H_e|so\rangle-a_vT&=\tfrac13(-2Q)+\tfrac23Q=0,\\
\langle lh|H_e|so\rangle&=\tfrac{\sqrt2}{3}(-2Q-Q)=-\sqrt2\,Q .
\end{aligned}
\]

Adding the spin-orbit energy \(-\Delta\) of the doublet, the energies \(E'=E-a_vT\) satisfy

\[
(E'+Q)(E'+\Delta)=2Q^2 .
\]

Written out, this is \(E'^2+(Q+\Delta)E'+Q\Delta-2Q^2=0\). Its discriminant is \((Q+\Delta)^2-4Q\Delta+8Q^2=\Delta^2-2Q\Delta+9Q^2\), and the upper root is the light hole:

\[
E_{lh}=a_vT+\tfrac12\Big[-Q-\Delta+\sqrt{\Delta^2-2Q\Delta+9Q^2}\Big].
\]

For small \(Q/\Delta\), put \(E'=-Q+\xi\). The quadratic equation then reads \(\xi=2Q^2/(\Delta-Q+\xi)\), and hence

\[
\xi=\frac{2Q^2}{\Delta}\Big(1+\frac Q\Delta+\dots\Big),\qquad E_{hh}-E_{lh}=2Q-\xi .
\]

The split-off band pushes the light hole upwards for either sign of strain. The mean of the two hole levels thus moves by \(a_vT+\xi/2\), so a part of the distortion now appears in what was a purely hydrostatic shift. What keeps the simple rule is the mean of all three valence levels. The two roots for \(E'\) add up to \(-Q-\Delta\), and with the heavy hole at \(+Q\) the sum is \(-\Delta\), whatever \(Q\) is. Within this linear strain model that mean moves by \(a_vT\) at any ratio \(Q/\Delta\).

The opposite limit, \(|Q|\gg\Delta\), applies when spin-orbit coupling is weak. For \(Q>0\) the square root tends to \(3Q-\Delta/3\), so \(E'_{lh}\to Q-\tfrac23\Delta\), and the splitting no longer grows with strain but approaches \(\tfrac23\Delta\). Strain has then isolated the pair \(|X\rangle,|Y\rangle\), and spin-orbit coupling alone separates its members. For \(Q<0\) the root tends to \(3|Q|+\Delta/3\), so \(E'_{lh}\to2|Q|-\tfrac13\Delta\). The upper level is now essentially \(|Z\rangle\), and its distance from the heavy hole grows as \(3|Q|-\tfrac13\Delta\). The two levels do not change order on the way: setting \(E'=Q\) in the quadratic equation gives \(2Q(Q+\Delta)=2Q^2\), which requires \(Q=0\).

For a worked case take round model parameters, in electronvolts because that is the natural scale of gaps: \(E_g=1.5\) eV, \(\Delta=0.4\) eV, \(a_c=-7\) eV, \(a_v=1\) eV, \(b=-2\) eV, with \(C_{11}=100\) GPa and \(C_{12}=50\) GPa. The layer has lattice constant 6.00 Å, and the first substrate 5.94 Å. Then \(e_\parallel=-0.06/6.00=-0.01\), \(e_{zz}=+0.01\) and \(T=-0.01\), so that

\[
(a_c-a_v)T=(-8\ \text{eV})(-0.01)=80\ \text{meV},\qquad Q=(2\ \text{eV})(0.02)=40\ \text{meV}.
\]

The quartet alone gives a splitting of \(2Q=80\) meV. Its equality with the hydrostatic shift is an accident of the chosen parameters; each is 2.94 mhartree. The conduction edge rises by 70 meV to 1.570 eV, and the heavy hole lies at \(-10+40=30\) meV, so the gap is 1.540 eV. It has grown by 40 meV, half of the hydrostatic shift, because the heavy hole has risen by \(Q\) relative to the mean.

With the split-off band included, the light hole lies at \(-41.3\) meV instead of \(-50\) meV. The rise of 8.7 meV compares with \(2Q^2/\Delta=8.0\) meV from the leading term. The splitting falls to 71.3 meV, so the quartet result is too large by about 12% of the six-band value, although \(Q/\Delta\) is only 0.1. The gap is unaffected, since it ends at the heavy hole.

On a substrate of 6.06 Å all strains change sign. The conduction edge falls to 1.430 eV, the heavy hole lies at \(10-40=-30\) meV, and the light hole, now on top, at 57.2 meV instead of the 50 meV of the quartet. The gap is 1.373 eV, which is 127 meV below the unstrained value: 80 meV from the change of volume, 40 meV from \(|Q|\) and 7 meV from the split-off band. The splitting has magnitude 87.2 meV, larger than \(2|Q|\), because the upward push now drives the light hole away from the heavy hole and not towards it. Equal and opposite misfits thus change the gap by \(+40\) and \(-127\) meV. Most of this asymmetry comes from the term \(-|Q|\), which does not change sign with the strain. The full set of levels is in the numerical output.

These results hold at \(\mathbf k=0\), for a layer thick enough that confinement adds no shift or splitting of its own, and for strains small enough for the linear theory. The first of these limits on the layer can conflict with coherent growth. At a misfit of 1% the equilibrium critical thickness, above which dislocations begin to relax the strain, is only of the order of 10 nm. In so thin a layer between higher barriers, confinement separates heavy and light holes by an amount that is not negligible beside the strain splitting. It also raises the gap, for masses like those of GaAs by some tens of meV, comparable to the 40 meV found above for compression. Strain and confinement must then both be included. If the layer has partly relaxed, the misfit no longer gives \(e_\parallel\). The formulas still apply where the strain is uniform and biaxial, with the actual in-plane strain in its place.

## Table of computed values

```
MODEL CRYSTAL (simple cubic, Gaussian wells)
lattice constant = 6.0 bohr, well width = 1.0 bohr
integrated well strength = 40.0 hartree bohr^3
plane waves = 343
l = -0.54286 hartree
m = 0.07373 hartree
n = 0.13278 hartree
a_v = -0.13180 hartree, b = -0.20553 hartree
d = 0.07666 hartree
s-level deformation potential = 0.03473 hartree
in-plane strain -0.01, normal strain +0.01:
XY shift: direct 0.005499, linear 0.005429 hartree
Z shift: direct -0.006846, linear -0.006903 hartree
XY error ratio, strain 0.01 to 0.005 = 4.045
WORKED LAYER (model parameters)
layer lattice constant = 6.00 angstrom
C11 = 100 GPa, C12 = 50 GPa
Eg = 1.50 eV, Delta = 0.40 eV
a_c = -7.0 eV, a_v = 1.0 eV, b = -2.0 eV
SUBSTRATE 5.94 angstrom
e_par = -0.0100, e_zz = 0.0100, trace = -0.0100
conduction shift = 70.00 meV
valence hydrostatic shift = -10.00 meV
hydrostatic gap shift = 80.00 meV = 2.9399 mhartree
Q = 40.00 meV
hh-lh splitting, quartet only = 80.00 meV = 2.9399 mhartree
quartet-only gaps: hh 1.5400, lh 1.6200 eV
six-band levels: hh 30.00, lh -41.32, so -418.68 meV
hh-lh splitting, six-band = 71.32 meV
light-hole rise = 8.68 meV, 2Q^2/Delta = 8.00 meV
six-band gaps: hh 1.5400, lh 1.6113 eV
SUBSTRATE 6.06 angstrom
e_par = 0.0100, e_zz = -0.0100, trace = 0.0100
conduction shift = -70.00 meV
valence hydrostatic shift = 10.00 meV
hydrostatic gap shift = -80.00 meV = -2.9399 mhartree
Q = -40.00 meV
hh-lh splitting, quartet only = -80.00 meV = -2.9399 mhartree
quartet-only gaps: hh 1.4600, lh 1.3800 eV
six-band levels: hh -30.00, lh 57.16, so -397.16 meV
hh-lh splitting, six-band = -87.16 meV
light-hole rise = 7.16 meV, 2Q^2/Delta = 8.00 meV
six-band gaps: hh 1.4600, lh 1.3728 eV
```
